# Counting Frank loops in InP with a 220 reflection: a program that tests the result

```python
"""
Result under test: for Frank loops b = (a/3)<111> in an fcc-type lattice,
g.b = (h s1 + k s2 + l s3)/3, so a 220 reflection gives g.b = 0 for two of
the four loop orientations. The stacking fault is then exactly invisible;
the bounding edge dislocation keeps a residual contrast, computed here.

Symbols: g reflection (units 1/a), n = (s1,s2,s3) loop axis, b Burgers vector,
u displacement, nu Poisson ratio, xi extinction distance, eta absorption
ratio, w = s*xi dimensionless deviation parameter, T and S the transmitted
and scattered amplitudes. Lengths are in nm, elastic constants in GPa.
"""
import itertools
from fractions import Fraction
import numpy as np
from scipy.integrate import solve_ivp

# Rough typical values for InP and for its 220 two-beam image
a = 0.587
c11, c12, c44 = 101.0, 56.0, 46.0
xi, eta = 60.0, 0.10
# Chosen round inputs
radius, depth, thickness = 10.0, 60.0, 135.0
count_220, count_2m20 = 5.0e10, 3.0e10      # observed loops per cm2
threshold = 0.10

axes = [(1, 1, 1), (1, 1, -1), (1, -1, 1), (-1, 1, 1)]
g220, g2m20, g400 = (2, 2, 0), (2, -2, 0), (4, 0, 0)
b_length = a / np.sqrt(3)


def g_dot_b(g, n):
    return Fraction(sum(i * j for i, j in zip(g, n)), 3)


# --- Scattering by explicitly stacked layers with one inserted bilayer ---
for n in axes:
    nv = np.array(n, float)
    lateral = np.array([n[0], n[1], 0]) / 2 - nv / 3
    stacking = np.array([0, 1, 2] * 4 + [1] + [0, 1, 2] * 4)
    height = np.arange(len(stacking))
    position = stacking[:, None] * lateral + height[:, None] * nv / 3
    for g in (g220, g2m20, g400):
        amplitude = np.exp(-2j * np.pi * position @ np.array(g))
        expected = np.exp(-2j * np.pi * float(g_dot_b(g, n)))
        assert np.allclose(amplitude[:12], 1, atol=1e-10)
        assert np.allclose(amplitude[13:], expected, atol=1e-10)
        coherent = abs(abs(amplitude.sum()) - len(stacking)) < 1e-9
        assert coherent == (g_dot_b(g, n) == 0)

# --- Enumeration of allowed reflections ---
hidden_by_220_family = []
for g in itertools.product(range(-7, 8), repeat=3):
    if g == (0, 0, 0) or len({i % 2 for i in g}) != 1:
        continue
    number_hidden = sum(g_dot_b(g, n) == 0 for n in axes)
    if g[0] % 2:
        assert number_hidden == 0
    if sorted(map(abs, g)) == [0, 2, 2]:
        hidden_by_220_family.append(number_hidden)
assert len(hidden_by_220_family) == 12 and set(hidden_by_220_family) == {2}
hidden_a = {n for n in axes if g_dot_b(g220, n) == 0}
hidden_b = {n for n in axes if g_dot_b(g2m20, n) == 0}
assert hidden_a | hidden_b == set(axes) and not hidden_a & hidden_b
assert all(g_dot_b(g400, n) != 0 for n in axes)


# --- Does surface symmetry exchange the visible and hidden pairs? ---
def orbit_count(polar):
    orbits = set()
    for n in axes:
        images = set()
        for perm in itertools.permutations(range(3)):
            for signs in itertools.product((1, -1), repeat=3):
                if polar and np.prod(signs) != 1:
                    continue
                matrix = np.diag(signs) @ np.eye(3, dtype=int)[list(perm)]
                if not np.array_equal(matrix @ [0, 0, 1], [0, 0, 1]):
                    continue
                m = tuple(int(i) for i in matrix @ n)
                images.add(m if m in axes else tuple(-i for i in m))
        orbits.add(frozenset(images))
    return len(orbits), orbits


orbits_polar, polar_sets = orbit_count(True)
orbits_full, _ = orbit_count(False)
assert orbits_polar == 2 and orbits_full == 1
assert frozenset(hidden_a) in polar_sets

# --- Elastic field of an infinitesimal loop ---
bulk = (c11 + 2 * c12) / 3
shear = (c11 - c12 + 3 * c44) / 5            # Voigt average
nu = (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))


def element_field(r, n):
    """Displacement per (b dA) of a prismatic loop element, isotropic."""
    distance = np.linalg.norm(r, axis=-1, keepdims=True)
    e = r / distance
    c = (e @ n)[..., None]
    bracket = 2 * (1 - 2 * nu) * c * n + (3 * c**2 - (1 - 2 * nu)) * e
    return bracket / (8 * np.pi * (1 - nu) * distance**2)


def stiffness(p11, p12, p44):
    d = np.eye(3)
    tensor = p12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += p44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        tensor[i, i, i, i] += p11 - p12 - 2 * p44
    return tensor


def green(x, tensor):
    distance = np.linalg.norm(x, axis=1)
    e = x / distance[:, None]
    helper = np.where(np.abs(e[:, :1]) < 0.6, [[1., 0, 0]], [[0, 1., 0]])
    p = np.cross(e, helper)
    p /= np.linalg.norm(p, axis=1)[:, None]
    q = np.cross(e, p)
    psi = np.arange(40) * np.pi / 40
    k = (p[:, None] * np.cos(psi)[None, :, None]
         + q[:, None] * np.sin(psi)[None, :, None])
    matrix = np.einsum('ijkl,npj,npl->npik', tensor, k, k, optimize=True)
    mean = np.linalg.inv(matrix).mean(axis=1)
    return mean / (4 * np.pi * distance[:, None, None])


def dipole_field(x, n, tensor):
    """Same field from a numerical Green function, any cubic crystal."""
    dipole = np.einsum('klij,i,j->kl', tensor, n, n)
    h, field = 1e-3, np.zeros_like(x)
    for l in range(3):
        step = np.zeros(3)
        step[l] = h
        slope = (green(x + step, tensor) - green(x - step, tensor)) / (2 * h)
        field -= np.einsum('nmk,k->nm', slope, dipole[:, l])
    return field


index = np.arange(300)
cosine = 1 - (2 * index + 1) / 300
azimuth = index * np.pi * (3 - np.sqrt(5))
sine = np.sqrt(1 - cosine**2)
sphere = np.stack([sine * np.cos(azimuth), sine * np.sin(azimuth), cosine], 1)
n_hidden = np.array([1, -1, 1]) / np.sqrt(3)
n_visible = np.array([1, 1, 1]) / np.sqrt(3)
isotropic = stiffness(bulk + 4 * shear / 3, bulk - 2 * shear / 3, shear)
field_iso = element_field(sphere, n_hidden)
assert np.max(np.abs(dipole_field(sphere, n_hidden, isotropic)
                     - field_iso)) < 2e-5    # finite-difference error
field_aniso = dipole_field(sphere, n_hidden, stiffness(c11, c12, c44))
g_vector = np.array(g220) / a
anisotropy_ratio = np.sqrt(np.mean((field_aniso @ g_vector)**2)
                           / np.mean((field_iso @ g_vector)**2))
surface_phase = (np.max(np.abs(element_field(sphere, n_visible) @ g_vector))
                 * b_length * np.pi * radius**2 / (2 * depth)**2)

# --- Elastic field of the finite circular loop, by ring integrals ---
nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2
angle = np.pi * nodes**3                     # nodes crowd at the near edge
mean_weight = weights * 3 * nodes**2
cos_angle, half_sine2 = np.cos(angle), np.sin(angle / 2)**2


def loop_field(r, n):
    """Displacement in units of |b| for a loop centred at the origin."""
    zeta = r @ n
    in_plane = r - zeta[..., None] * n
    rho = np.linalg.norm(in_plane, axis=-1)
    z, p = np.abs(zeta)[..., None], rho[..., None]
    ring2 = (radius - p)**2 + 4 * radius * p * half_sine2
    inverse = 1 / np.sqrt(ring2 + z**2)
    cube = inverse**3
    lever = (radius - p) + 2 * p * half_sine2
    solid = (rho < radius) - radius * ((z * inverse * lever / ring2)
                                       @ mean_weight)
    solid_slope = radius * ((z * lever * cube) @ mean_weight)
    ring = radius * ((cos_angle * inverse) @ mean_weight)
    ring_slope = radius * ((z**2 * cos_angle * cube) @ mean_weight)
    normal = 0.5 * np.sign(zeta) * (solid + solid_slope / (2 * (1 - nu)))
    radial = -((1 - 2 * nu) * ring - ring_slope) / (4 * (1 - nu))
    direction = in_plane / np.maximum(rho, 1e-12)[..., None]
    return normal[..., None] * n + radial[..., None] * direction


# Disc quadrature of the element field against the ring integrals
z_axis = np.array([0., 0., 1.])
x_gauss, w_gauss = np.polynomial.legendre.leggauss(100)
r_disc = radius * (x_gauss + 1) / 2
phi = np.arange(200) * 2 * np.pi / 200
source = np.stack([np.outer(r_disc, np.cos(phi)),
                   np.outer(r_disc, np.sin(phi)), np.zeros((100, 200))], -1)
area = (w_gauss * radius / 2 * r_disc)[:, None, None] * 2 * np.pi / 200
for point in ([6., 0, 4.], [13., 2., -3.], [3., -8., 5.]):
    point = np.array(point)
    direct = (element_field(point - source, z_axis) * area).sum(axis=(0, 1))
    assert np.allclose(direct, loop_field(point[None], z_axis)[0], atol=1e-4)
jump = (loop_field(np.array([[4., 0, 1e-5]]), z_axis)
        - loop_field(np.array([[4., 0, -1e-5]]), z_axis))[0]
assert np.allclose(jump, z_axis, atol=1e-3)

# --- Two-beam bright-field images in the column approximation ---
q_beam = (1 + 1j * eta) / xi
dz = 0.75
mid_depths = np.arange(dz / 2, thickness, dz)
pixel = np.arange(-19.5, 20, 1.0)
px, py = np.meshgrid(pixel, pixel, indexing='ij')


def phases(x, y, n):
    result = []
    for z in mid_depths:
        r = np.stack([x, y, np.full_like(x, z - depth)], -1)
        result.append(2 * np.pi * b_length * (loop_field(r, n) @ g_vector))
    return np.array(result)


def bright_field(alpha, w):
    s = w / xi
    kappa = np.sqrt(s**2 + q_beam**2)
    c = np.cos(np.pi * kappa * dz)
    f = 1j * np.sin(np.pi * kappa * dz) / kappa
    T = np.ones(alpha.shape[1:], complex)
    S = np.zeros_like(T)
    for layer in alpha:
        e = np.exp(1j * layer)
        T, S = (c * T + f * (-s * T + q_beam * e * S),
                c * S + f * (q_beam * T / e + s * S))
    return np.abs(T)**2


def adaptive_column(x, y, n, w):
    s = w / xi

    def slope(z, v):
        r = np.array([[x, y, z - depth]])
        alpha = 2 * np.pi * b_length * (loop_field(r, n)[0] @ g_vector)
        e = np.exp(1j * alpha)
        return 1j * np.pi * np.array([-s * v[0] + q_beam * e * v[1],
                                      q_beam * v[0] / e + s * v[1]])
    answer = solve_ivp(slope, (0, thickness), np.array([1, 0], complex),
                       rtol=1e-6, atol=1e-8, max_step=1.0)
    assert answer.success
    return abs(answer.y[0, -1])**2


# The visible column crosses the fault inside a slice, which limits the
# slice method to about pi*dz/xi in amplitude; the hidden one is smooth.
for x, y, n, tolerance in ((4.5, -3.5, n_visible, 0.08),
                           (7.5, -3.5, n_hidden, 0.01)):
    column = phases(np.array([x]), np.array([y]), n)
    for w in (0.0, 1.0):
        assert abs(bright_field(column, w)[0]
                   - adaptive_column(x, y, n, w)) < tolerance

rms, seen_area = {}, {}
for n in axes:
    alpha = phases(px, py, np.array(n) / np.sqrt(3))
    for w in (0.0, 1.0):
        background = bright_field(np.zeros((len(mid_depths), 1)), w)[0]
        contrast = bright_field(alpha, w) / background - 1
        rms[n, w] = np.sqrt(np.mean(contrast**2))
        seen_area[n, w] = np.sum(np.abs(contrast) > threshold) * 1.0
        if n in hidden_a:
            no_contrast_line = np.abs(contrast[np.isclose(px, -py)])
            assert no_contrast_line.max() < 1e-9
            assert rms[n, w] > 1e-4          # residual contrast is real
for w in (0.0, 1.0):
    assert (max(rms[n, w] for n in hidden_a)
            < min(rms[n, w] for n in axes if n not in hidden_a))

# --- Counting loops and the atoms that they store ---
atoms_per_area = 8 / (np.sqrt(3) * a**2)
atoms_per_loop = np.pi * radius**2 * atoms_per_area
cells = np.arange(-19, 20)
grid = np.stack(np.meshgrid(cells, cells, cells, indexing='ij'),
                -1).reshape(-1, 3)
atoms_found = 0
for shift in ([0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]):
    for basis in (0.0, 0.25):
        site = grid + np.array(shift) + basis
        level = site.sum(axis=1)             # height in units a/sqrt(3)
        off_axis2 = (site**2).sum(axis=1) - level**2 / 3
        atoms_found += np.sum((level > -0.1) & (level < 0.9)
                              & (off_axis2 < (radius / a)**2))
assert abs(atoms_found / atoms_per_loop - 1) < 0.02   # ragged disc edge
total = count_220 + count_2m20
doubled = 2 * count_220
stored = total * atoms_per_loop

print(f"InP lattice parameter (rough): {a:.3f} nm")
print(f"C11, C12, C44 (rough): {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Poisson ratio from Voigt average: {nu:.3f}")
print(f"extinction distance (rough): {xi:.0f} nm; absorption ratio: {eta:.2f}")
print(f"loop radius, depth, foil: {radius:.0f}, {depth:.0f}, "
      f"{thickness:.0f} nm")
print(f"Burgers vector length: {b_length:.3f} nm")
for n in axes:
    print(f"axis {n}: g.b for 220, 2-20, 400 = {g_dot_b(g220, n)}, "
          f"{g_dot_b(g2m20, n)}, {g_dot_b(g400, n)}")
print(f"orientations hidden by 220: {len(hidden_a)} of {len(axes)}")
print(f"symmetry classes of loops, (001) zincblende: {orbits_polar}")
print(f"symmetry classes of loops, full cubic point group: {orbits_full}")
print(f"observed loops, 220: {count_220:.2e} cm^-2")
print(f"observed loops, 2-20: {count_2m20:.2e} cm^-2")
print(f"total loop density: {total:.2e} cm^-2")
print(f"estimate by doubling the 220 count: {doubled:.2e} cm^-2")
print(f"error of doubling: {100 * (doubled / total - 1):+.1f} %")
print(f"atoms per area in one {{111}} bilayer: {atoms_per_area:.2f} nm^-2")
print(f"atoms per loop, formula: {atoms_per_loop:.0f}")
print(f"atoms per loop, direct lattice count: {atoms_found}")
print(f"atoms stored in loops: {stored:.2e} cm^-2")
print(f"image field: {len(pixel)} nm x {len(pixel)} nm; "
      f"contrast threshold: {100 * threshold:.0f} %")
for w in (0.0, 1.0):
    for n in axes:
        print(f"w={w:.0f}, axis {n}: rms contrast {100 * rms[n, w]:.1f} %, "
              f"area above threshold {seen_area[n, w]:.0f} nm^2")
    ratio = (max(rms[n, w] for n in hidden_a)
             / min(rms[n, w] for n in axes if n not in hidden_a))
    print(f"w={w:.0f}: strongest hidden / weakest visible rms: {ratio:.3f}")
print(f"anisotropy 2*C44/(C11-C12): {2 * c44 / (c11 - c12):.2f}")
print(f"far-field residual g.u, cubic / isotropic: {anisotropy_ratio:.2f}")
print(f"largest g.u from image loop at twice the depth: {surface_phase:.4f}")
print("every check passed")
```

Running it gives:

```
InP lattice parameter (rough): 0.587 nm
C11, C12, C44 (rough): 101, 56, 46 GPa
Poisson ratio from Voigt average: 0.280
extinction distance (rough): 60 nm; absorption ratio: 0.10
loop radius, depth, foil: 10, 60, 135 nm
Burgers vector length: 0.339 nm
axis (1, 1, 1): g.b for 220, 2-20, 400 = 4/3, 0, 4/3
axis (1, 1, -1): g.b for 220, 2-20, 400 = 4/3, 0, 4/3
axis (1, -1, 1): g.b for 220, 2-20, 400 = 0, 4/3, 4/3
axis (-1, 1, 1): g.b for 220, 2-20, 400 = 0, -4/3, -4/3
orientations hidden by 220: 2 of 4
symmetry classes of loops, (001) zincblende: 2
symmetry classes of loops, full cubic point group: 1
observed loops, 220: 5.00e+10 cm^-2
observed loops, 2-20: 3.00e+10 cm^-2
total loop density: 8.00e+10 cm^-2
estimate by doubling the 220 count: 1.00e+11 cm^-2
error of doubling: +25.0 %
atoms per area in one {111} bilayer: 13.40 nm^-2
atoms per loop, formula: 4211
atoms per loop, direct lattice count: 4214
atoms stored in loops: 3.37e+14 cm^-2
image field: 40 nm x 40 nm; contrast threshold: 10 %
w=0, axis (1, 1, 1): rms contrast 42.0 %, area above threshold 1242 nm^2
w=0, axis (1, 1, -1): rms contrast 38.2 %, area above threshold 1354 nm^2
w=0, axis (1, -1, 1): rms contrast 15.0 %, area above threshold 792 nm^2
w=0, axis (-1, 1, 1): rms contrast 15.0 %, area above threshold 792 nm^2
w=0: strongest hidden / weakest visible rms: 0.391
w=1, axis (1, 1, 1): rms contrast 49.9 %, area above threshold 1100 nm^2
w=1, axis (1, 1, -1): rms contrast 30.0 %, area above threshold 893 nm^2
w=1, axis (1, -1, 1): rms contrast 7.5 %, area above threshold 255 nm^2
w=1, axis (-1, 1, 1): rms contrast 7.5 %, area above threshold 255 nm^2
w=1: strongest hidden / weakest visible rms: 0.250
anisotropy 2*C44/(C11-C12): 2.04
far-field residual g.u, cubic / isotropic: 1.07
largest g.u from image loop at twice the depth: 0.0057
every check passed
```
